\section*{The Midplane Density Cap in an Undoped Symmetric Double-Gate Film}

\section{Definitions and conventions}

A semiconductor film occupies $-t/2<x<t/2$ between two identical insulators and two identical gates at the same voltage. The film is undoped, contains no fixed charge, and has uniform permittivity $\varepsilon$. The channel is long enough that the potential's curvature along the film is negligible beside its curvature across it.

SI formulas are used, with numbers quoted in device units. The elementary charge is $q>0$, so an electron carries $-q$. The thermal voltage is $V_T=k_BT/q$, and $\phi(x)$ is the electrostatic potential. Electrons obey Boltzmann statistics, and no current flows across the film, so their quasi-Fermi level is independent of $x$:
\begin{equation}
n(x)=n_i\,e^{[\phi(x)-V]/V_T}.
\label{eq:boltz}
\end{equation}
Here $n_i$ is the intrinsic density and $V$ is the local channel bias, zero at the source. Holes are omitted until Section 6.

The midplane values are $\phi_0=\phi(0)$ and $n_0=n(0)$. The result to be derived is
\begin{equation}
n_0<n_{\rm cap},\qquad
n_{\rm cap}=\frac{2\pi^2\varepsilon k_BT}{q^2t^2},
\label{eq:cap}
\end{equation}
for every finite gate voltage. The value $n_{\rm cap}$ bounds the midplane density. The solution below also bounds every other interior point, by $n_{\rm cap}/\cos^2(\pi x/t)$, which is $2n_{\rm cap}$ at $x=t/4$ and grows without limit toward the surfaces. The surface density and the average density have no bound in this model.

\section{Solving Poisson's equation}

The charge density is $-qn$, so Poisson's equation reads $\phi''=qn/\varepsilon$. Define the reduced potential $v=(\phi-\phi_0)/V_T$. Equation \eqref{eq:boltz} then gives $n=n_0e^v$, and the channel bias $V$ has been absorbed into $n_0$. Dividing Poisson's equation by $V_T$,
\begin{equation}
v''=\kappa e^v,\qquad
\kappa=\frac{qn_0}{\varepsilon V_T}=\frac{q^2n_0}{\varepsilon k_BT}.
\label{eq:poisson}
\end{equation}
By definition $v(0)=0$. The film and its gates are symmetric, so $v$ is even and $v'(0)=0$.

Multiply \eqref{eq:poisson} by $v'$. The left side becomes $(v'^2/2)'$ and the right side becomes $(\kappa e^v)'$. Integration from the midplane gives
\begin{equation}
v'^2=2\kappa(e^v-1).
\label{eq:first}
\end{equation}
Since $v''>0$ and $v'(0)=0$, the slope is positive for $x>0$. Taking the positive root and separating variables,
\begin{equation}
\frac{dv}{\sqrt{e^v-1}}=\sqrt{2\kappa}\,dx .
\end{equation}
Now set $e^{-v/2}=\cos\theta$ with $0\le\theta<\pi/2$. Then
\begin{align}
v&=-2\ln\cos\theta, & dv&=2\tan\theta\,d\theta,\\
e^v-1&=\frac1{\cos^2\theta}-1=\tan^2\theta .
\end{align}
The tangents cancel, leaving $2\,d\theta=\sqrt{2\kappa}\,dx$. At $x=0$ we have $\theta=0$, so $\theta=kx$ with $k=\sqrt{\kappa/2}$. Hence
\begin{equation}
v=-2\ln\cos(kx),\quad
n=\frac{n_0}{\cos^2(kx)},\quad
k^2=\frac{q^2n_0}{2\varepsilon k_BT}.
\label{eq:profile}
\end{equation}
Substitution confirms the result: $v'=2k\tan(kx)$ and $v''=2k^2/\cos^2(kx)=\kappa e^v$. Evenness extends it to $x<0$.

\section{Why the midplane density is capped}

The potential in \eqref{eq:profile} diverges at $|x|=\pi/(2k)$. A film with finite potential must end before that point. With $\beta=kt/2$, the condition is $\beta<\pi/2$. Squaring it,
\begin{equation}
\beta^2=\frac{k^2t^2}{4}
=\frac{q^2n_0t^2}{8\varepsilon k_BT}<\frac{\pi^2}{4}.
\end{equation}
Multiplication by $8\varepsilon k_BT/(q^2t^2)$ gives \eqref{eq:cap}. The same relation also yields
\begin{equation}
\frac{n_0}{n_{\rm cap}}=\left(\frac{2\beta}{\pi}\right)^2.
\label{eq:fraction}
\end{equation}

Physically, a larger midplane density makes the potential curve more strongly. The bent potential draws in more electrons, which increase the curvature again. This feedback produces a divergence at a finite distance, and that distance shrinks as $n_0$ rises. The film thickness therefore limits $n_0$.

In terms of the midplane Debye length $L_D=\sqrt{\varepsilon k_BT/(q^2n_0)}$, equation \eqref{eq:profile} gives $k=1/(\sqrt2L_D)$. The condition $t<\pi/k$ becomes $t<\pi\sqrt2\,L_D$: the film must be thinner than about 4.4 midplane Debye lengths.

\section{Sheet density and its two limits}

Let $N$ be the number of electrons per unit area of film, counting both halves. Integrating \eqref{eq:profile},
\begin{equation}
N=\int_{-t/2}^{t/2}\frac{n_0\,dx}{\cos^2(kx)}
=\frac{2n_0}{k}\tan\beta .
\end{equation}
Replace $n_0$ by $2\varepsilon V_Tk^2/q$, which is \eqref{eq:profile} solved for $n_0$, and then $k$ by $2\beta/t$:
\begin{equation}
N=\frac{4\varepsilon V_T}{q}k\tan\beta
=N_*\,\beta\tan\beta,\qquad
N_*=\frac{8\varepsilon V_T}{qt}.
\label{eq:sheet}
\end{equation}
The ratio $s=N/N_*$ therefore satisfies $\beta\tan\beta=s$.

\paragraph{Small charge.}
For small $\beta$, $s=\beta^2+\beta^4/3+\cdots$, so $\beta^2=s-s^2/3+\cdots$. Put this in \eqref{eq:fraction} and use $n_{\rm cap}t=\pi^2N_*/4$, which follows from the two definitions:
\begin{equation}
n_0=\frac{4n_{\rm cap}}{\pi^2}\beta^2
=\frac{N}{t}\left(1-\frac{s}{3}+\cdots\right).
\label{eq:small}
\end{equation}
The electrons fill the film almost uniformly, and the midplane density follows the total charge.

\paragraph{Large charge.}
Write $\beta=\pi/2-\delta$ with small $\delta$. Then $\tan\beta=\cot\delta=1/\delta-\delta/3+O(\delta^3)$, and
\begin{align}
s&=\left(\frac{\pi}{2}-\delta\right)
\left(\frac1\delta-\frac\delta3+\cdots\right)\\
&=\frac{\pi}{2\delta}-1-\frac{\pi\delta}{6}+O(\delta^2).
\end{align}
Thus $1+s=\pi/(2\delta)+O(\delta)$, or
\begin{equation}
\delta=\frac{\pi}{2(1+s)}+O(s^{-3}).
\end{equation}
Equation \eqref{eq:fraction} becomes
\begin{equation}
\frac{n_0}{n_{\rm cap}}
=\left(1-\frac{2\delta}{\pi}\right)^2
=\left(\frac{s}{1+s}\right)^2+O(s^{-3}).
\label{eq:large}
\end{equation}
The missing fraction falls only as $2/s$ at leading order. The cap is a supremum, reached in the limit of infinite sheet charge and at no finite charge.

The added charge collects at the surfaces. Let $y=t/2-x$ be the distance from one surface. Since $\cos(kx)=\sin(\delta+ky)$, the density at small $\delta+ky$ is
\begin{equation}
n\simeq\frac{n_0}{(\delta+ky)^2}
=\frac{2\varepsilon V_T}{q}\frac{1}{(y+y_0)^2},
\qquad y_0=\frac{\delta}{k}.
\label{eq:layer}
\end{equation}
Integrating this layer from the surface $y=0$ into the film shows that half its charge lies within $y_0$ of the surface. This holds for small $\delta$: in the example below the exact share of the half-film charge is 0.51 at 1.0 V but 0.63 at 0.6 V. As the gate voltage rises, $y_0$ shrinks and the surface density grows, while the midplane changes little.

\section{The gate voltage}

Let $C$ be the insulator capacitance per unit area of one gate. Measure the gate voltage $V_G$ after subtracting the work-function difference between the gate and the intrinsic film, and take $V=0$. The midplane potential is $\phi_0=V_T\ln(n_0/n_i)$, and the surface potential is
\begin{equation}
\phi_s=V_T\ln\frac{n_0}{n_i}-2V_T\ln\cos\beta .
\label{eq:surface}
\end{equation}
Each gate balances half the electron charge, so $C(V_G-\phi_s)=qN/2$. With \eqref{eq:sheet},
\begin{equation}
V_G=\phi_s+\frac{4\varepsilon V_T}{tC}\beta\tan\beta .
\label{eq:gate}
\end{equation}
On $0<\beta<\pi/2$, the quantities $\ln n_0$ (through $\beta^2$), $-\ln\cos\beta$ and $\beta\tan\beta$ all increase. The right side thus runs monotonically from $-\infty$ to $+\infty$. Each $V_G$ has one solution, and its density lies below the cap. At sufficiently negative $V_G$ this is a statement about the electron-only model, since a real film would then fill with holes.

\section{What holes change}

In equilibrium $np=n_i^2$. Let $p_0$ be the midplane hole density and $r=p_0/n_0=(n_i/n_0)^2$, with $r<1$ in electron accumulation. Holes add positive charge $qp_0e^{-v}$, so $v''=\kappa(e^v-re^{-v})$. Multiplying by $v'$ and integrating as before,
\begin{align}
v'^2&=2\kappa\left[(e^v-1)+r(e^{-v}-1)\right]\\
&=2\kappa(e^v-1)(1-re^{-v}),
\end{align}
because $e^{-v}-1=-e^{-v}(e^v-1)$. For $v>0$ the last factor lies between $1-r$ and $1$. The distance to divergence is therefore longer than $\pi/\sqrt{2\kappa}$, the electron-only value, but shorter than that value divided by $\sqrt{1-r}$. Setting the distance equal to $t/2$ and squaring gives
\begin{equation}
n_{\rm cap}<n_{\rm cap}^{\rm with\ holes}<\frac{n_{\rm cap}}{1-r},
\end{equation}
with $r$ evaluated at the corrected cap. Holes weaken the curvature and raise the cap. In the example below, $r$ at the cap is about $9\times10^{-18}$, so the change is negligible; even at the lowest tabulated voltage $r$ is only $4\times10^{-14}$.

\section{Worked example: a 10 nm film}

Take $t=10$ nm, relative permittivity 12, $T=300$ K and $n_i=10^{10}\ {\rm cm^{-3}}$. Each gate has an oxide of relative permittivity 3.9 and thickness 1 nm, so $C=3.45\ \mu{\rm F/cm^2}$. With $V_T=25.85$ mV and $\varepsilon=1.0625\times10^{-10}$ F/m,
\begin{align}
n_{\rm cap}&=\frac{2\pi^2(1.0625\times10^{-10})(0.025852)}
{(1.6022\times10^{-19})(10^{-8})^2}\ {\rm m^{-3}}\nonumber\\
&=3.38\times10^{24}\ {\rm m^{-3}}
=3.38\times10^{18}\ {\rm cm^{-3}}.
\end{align}
Direct numerical integration of \eqref{eq:poisson} to its divergence gives the same value to five digits, $3.3841\times10^{18}\ {\rm cm^{-3}}$. The Debye length at the cap is 2.25 nm, and $N_*=1.37\times10^{12}\ {\rm cm^{-2}}$.

Solving \eqref{eq:gate} gives:
\begin{center}
\begin{tabular}{cccc}
$V_G$ (V) & $n_0$ (cm$^{-3}$) & $n_0/n_{\rm cap}$ & $N$ (cm$^{-2}$)\\
0.4 & $4.84\times10^{16}$ & 0.014 & $4.90\times10^{10}$\\
0.6 & $1.67\times10^{18}$ & 0.493 & $2.99\times10^{12}$\\
0.8 & $2.58\times10^{18}$ & 0.762 & $9.30\times10^{12}$\\
1.0 & $2.89\times10^{18}$ & 0.854 & $1.66\times10^{13}$
\end{tabular}
\end{center}
At 0.4 V, $N/t=4.90\times10^{16}\ {\rm cm^{-3}}$, about one percent above $n_0$. Equation \eqref{eq:small} accounts for this: $s=0.036$ and $s/3=0.012$. Between 0.8 and 1.0 V, by contrast, $N$ rises by 79 percent and $n_0$ by 12 percent.

At 1.0 V, $\beta=1.4518$ and $s=12.14$. Equation \eqref{eq:fraction} gives $(2\times1.4518/\pi)^2=0.854$, and the large-charge formula gives $(12.14/13.14)^2=0.854$. The midplane potential is $V_T\ln(2.89\times10^8)=0.504$ V. Band bending adds $-2V_T\ln\cos\beta=0.110$ V, so $\phi_s=0.614$ V. The remaining 0.386 V falls across 1 nm of oxide, a field of 3.86 MV/cm.

The surface density is then $2.05\times10^{20}\ {\rm cm^{-3}}$, some 70 times the midplane value. From $\delta=\pi/2-\beta=0.119$ and $k=2\beta/t=0.290\ {\rm nm^{-1}}$, the layer length is $y_0=0.41$ nm. Such a thin classical layer is a warning that quantum confinement matters.

The scaling with thickness is steep: the cap is $1.35\times10^{19}\ {\rm cm^{-3}}$ at 5 nm and $8.46\times10^{17}\ {\rm cm^{-3}}$ at 20 nm. At 400 K and 10 nm it is $4.51\times10^{18}\ {\rm cm^{-3}}$, since it is proportional to $T$. These are values of the Boltzmann model. At 5 nm the cap is already half of silicon's effective density of states (Section 8), so near it even the midplane is partly degenerate. At $V_G=1.0$ V, equation \eqref{eq:gate} puts the Boltzmann film at 0.74 of the cap for 5 nm and at 0.92 for 20 nm.

\section{Where the cap fails}

\paragraph{Degenerate electrons.}
For parabolic bands with silicon-like masses of 0.92 and 0.19 electron masses in six valleys, the effective density of states is $2.74\times10^{19}\ {\rm cm^{-3}}$. The Boltzmann surface density at 1.0 V is 7.5 times larger, so Boltzmann statistics fail there.

The direction of the correction can be derived. With Fermi occupation $f$, a rise in reduced potential changes each occupation at the rate $f(1-f)<f$. Hence $dn/dv<n$, and $n<n_0e^v$ for $v>0$. At a given $n_0$, the curvature is smaller and any divergence lies farther away. A degenerate film with $n_0=n_{\rm cap}$ thus still has a finite potential at its surfaces, so a finite gate voltage can take it to the Boltzmann cap and beyond.

At fixed $V_G=1.0$ V, Fermi--Dirac statistics raise $n_0$ by 13 percent, to $3.27\times10^{18}\ {\rm cm^{-3}}$, or 0.967 of the Boltzmann cap. At 0.6 V the increase is one percent. These digits assume parabolic bands.

\paragraph{Quantum confinement.}
Equation \eqref{eq:boltz} makes density a local function of potential. A wavefunction that vanishes at the surfaces does not obey this rule. A self-consistent Schr\"odinger--Poisson calculation gives an estimate of the effect. It uses the same valley masses, with the heavy mass across the film in two valleys and the light mass in four, as for a film with (100) surfaces. It has Fermi--Dirac occupation, hard walls and uniform permittivity, and omits exchange, correlation and penetration into the oxide.

The comparison holds $N$ fixed at the classical values. For $N=2.99\times10^{12}\ {\rm cm^{-2}}$, the midplane density is $3.35\times10^{18}\ {\rm cm^{-3}}$, twice the classical result and 0.99 of the cap. For $N=1.66\times10^{13}\ {\rm cm^{-2}}$, it is $6.9\times10^{18}\ {\rm cm^{-3}}$: 2.4 times the classical result and 2.0 times the cap. The peak density is $3.8\times10^{19}\ {\rm cm^{-3}}$, far below the classical surface value. The hard walls force the density to zero at the surfaces, exactly where the classical density is highest. The hard-wall ratios 0.99 and 2.0 combine confinement with degeneracy; local Fermi--Dirac statistics alone give 0.50 and 0.98 of the cap at the same two charges. These values depend on the model: a finite barrier at the oxide, exchange and correlation, or another surface orientation would change them. They compare films at equal charge, not at equal gate voltage.

\paragraph{Oxide breakdown.}
Approaching the classical cap requires ever more charge, and the oxide field limits that charge. At a rough breakdown field of 10 MV/cm,
\begin{equation}
N=\frac{2\varepsilon_{\rm ox}F}{q}
=4.3\times10^{13}\ {\rm cm^{-2}},
\end{equation}
where $\varepsilon_{\rm ox}$ is the oxide permittivity and $F$ its field. The factor 2 counts the gates. The Boltzmann film would then stand at 0.94 of its cap. Breakdown does not rescue the bound in the hard-wall quantum model, whose midplane already stands at 2.0 times the cap at $N=1.66\times10^{13}\ {\rm cm^{-2}}$, well below this charge.

\section{Comparison with real devices}

The parameters are rough values for a thin silicon double-gate or fin transistor: a body of several to about ten nanometres and an equivalent oxide thickness near 1 nm. The gate voltage here is measured from the intrinsic level and is not a supply voltage: in the Boltzmann model the threshold extrapolated from the slope of $N$ at 1.0 V is 0.56 V, so 1.0 V means an overdrive of about 0.44 V and $8.3\times10^{12}\ {\rm cm^{-2}}$ per gate. Real gate stacks often use a physically thicker insulator of higher permittivity to reduce tunnelling, and at a given $N$ the field $qN/(2\varepsilon_{\rm ins})$ in each layer is set by that layer's permittivity $\varepsilon_{\rm ins}$: it is lower in the high-permittivity layer, while an interfacial oxide of relative permittivity 3.9 carries the fields quoted above. Fins may also have a gate on top, near which the one-dimensional treatment fails. For the midplane density, the most serious assumption examined here is the classical local density: at the 1.0 V sheet charge, replacing it with the hard-wall quantum model of Section 8 moves the estimate from 0.85 to about 2.0 times $n_{\rm cap}$. The second figure belongs to that model and is not a prediction for real films. The cap is therefore a theorem about the Boltzmann--Poisson model and a useful scale for the onset of surface screening. It should not be used as an upper limit on the density in a real 10 nm silicon film under strong gate bias.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature: 300 K; thermal voltage: 25.852 mV
Film thickness: 10.0 nm
Relative permittivity, film: 12.0; oxide: 3.9
Equivalent oxide thickness: 1.0 nm
Oxide capacitance per gate: 3.453 uF/cm2
Intrinsic density: 1.00e+10 cm^-3
Midplane density cap: 3.3841e+18 cm^-3
Cap from direct integration: 3.3841e+18 cm^-3
Midplane potential at cap: 0.5077 V
Debye length at cap: 2.251 nm
Sheet-density scale N*: 1.3715e+12 cm^-2
Cap at 5 nm: 1.3536e+19 cm^-3
Cap at 20 nm: 8.4603e+17 cm^-3
Cap at 400 K, 10 nm: 4.5121e+18 cm^-3
Boltzmann film; columns:
VG(V) n0(cm^-3) n0/cap N(cm^-2) surface phi(V) oxide(MV/cm)
0.4 4.8437e+16 0.0143 4.9015e+10 0.3989 0.011
0.6 1.6679e+18 0.4929 2.9919e+12 0.5306 0.694
0.8 2.5786e+18 0.7620 9.2954e+12 0.5844 2.156
1.0 2.8906e+18 0.8542 1.6647e+13 0.6138 3.862
At 1.0 V, beta: 1.4518 rad; s=N/N*: 12.137
At 1.0 V, large-s estimate of n0/cap: 0.8536
At 1.0 V, surface density: 2.0494e+20 cm^-3
At 1.0 V, mean density: 1.6647e+19 cm^-3
Valley masses, long/trans: 0.92/0.19 m_e
Effective density of states: 2.7439e+19 cm^-3
Fermi-Dirac, VG=0.6 V: n0=1.6840e+18 cm^-3
  n0/Boltzmann cap=0.4976; N=2.9536e+12 cm^-2
Fermi-Dirac, VG=1.0 V: n0=3.2714e+18 cm^-3
  n0/Boltzmann cap=0.9667; N=1.5812e+13 cm^-2
Quantum, N=2.9919e+12 cm^-2: n0=3.350e+18 cm^-3
  n0/classical cap=0.990; peak=3.823e+18 cm^-3
Quantum, N=1.6647e+13 cm^-2: n0=6.927e+18 cm^-3
  n0/classical cap=2.047; peak=3.804e+19 cm^-3
Lowest empty-film level: 4.087 meV
Hole/electron ratio at cap: 8.732e-18
Rough oxide breakdown field: 10.0 MV/cm
Sheet density at breakdown: 4.3106e+13 cm^-2
Boltzmann n0/cap at breakdown: 0.9393
\end{verbatim}
